# Kramers-Kronig transform by FFT: cotangent kernel and wrap-around error: verification in Python

```python
# Kramers-Kronig transform by FFT with a causal time step (Hartree atomic units).
# chi(w) = int chi(t) e^{iwt} dt; im = Im chi (odd), sampled with step h on [-W,W],
# zero padded to N = p*2W/h points; period Om = N h, dt = 2pi/Om, T = 2pi/h.
# Under test: R_k = (2/N) sum_{j-k odd} cot(pi(j-k)/N) im_j = sum_m Re chi(w+m Om) + time alias;
# wrap error = -(2/pi) sum_k zeta(2k) Om^{-2k} int (w'-w)^{2k-1} im dw'
#            = -pi M1/(3 Om^2) - pi^3 (M3+3 w^2 M1)/(45 Om^4) - ...,  Mn = int w^n im dw;
# padding removes neither time aliasing (h) nor truncation (W).
import numpy as np
import mpmath as mp
from scipy.special import dawsn, zeta, polygamma
from scipy.integrate import quad
from scipy.constants import physical_constants
eV = physical_constants['Hartree energy in eV'][0]
pi = np.pi

def sign_step(N):
    s = np.zeros(N); s[1:N//2] = 1; s[N//2+1:] = -1
    return s
def kk_fft(im):
    return np.fft.ifft((1 + sign_step(len(im)))*np.fft.fft(1j*im))
def window(f, W, h):
    n = int(round(W/h)); j = np.arange(-n, n+1); v = f(j*h)
    v[0] *= 0.5; v[-1] *= 0.5
    return j, v
def padded(f, W, h, p):
    j, v = window(f, W, h); N = p*(len(j)-1); a = np.zeros(N)
    np.add.at(a, j % N, v)
    return a
def R(f, W, h, p, w):
    return kk_fft(padded(f, W, h, p)).real[int(round(w/h))]
def kk_linear(f, W, h):
    a = padded(f, W, h, 2); N = len(a); m = np.arange(N); m[m > N//2] -= N
    c = np.zeros(N); odd = m % 2 == 1; c[odd] = -2/(pi*m[odd])
    return np.fft.ifft(np.fft.fft(a)*np.fft.fft(c)).real
def gauss(f, a, b, panels):
    x, wt = np.polynomial.legendre.leggauss(16); e = np.linspace(a, b, panels+1)
    d = 0.5*(e[1]-e[0]); X = (0.5*(e[1:]+e[:-1]))[:, None] + d*x
    return d*np.sum(f(X)*wt)
def pv(f, w, kern):   # (1/pi) P int f(w') kern(w'-w) dw' for an odd kernel
    return gauss(lambda x: (f(w+x)-f(w-x))*kern(x), 0, 1.5, 150)/pi

# discrete kernel: FFT algorithm against the explicit cotangent sum
rng = np.random.default_rng(1)
for N in (8, 10, 64):
    v = rng.normal(size=N); out = kk_fft(v)
    ref = [sum(2/N/np.tan(pi*(j-k)/N)*v[j] for j in range(N) if (j-k) % 2) for k in range(N)]
    assert np.max(abs(out.real-ref)) < 1e-12 and np.max(abs(out.imag-v)) < 1e-12
K8 = [kk_fft(np.eye(8)[m]).real[0] for m in (1, 2, 3)]
print("N=8 weights, offsets 1,2,3: %.6f %.6f %.6f" % tuple(np.round(K8, 12)+0.0))
print("line weights 2/(pi m), m=1,3: %.6f %.6f" % (2/pi, 2/(3*pi)))
# image sum and zeta series of the kernel
for x, Om in ((0.5, 2.0), (-1.3, 2.0), (0.9, 4.0)):
    cot = pi/Om/np.tan(pi*x/Om)
    img = 1/x + float(mp.nsum(lambda m: 1/(x+m*Om)+1/(x-m*Om), [1, mp.inf]))
    ser = 1/x - 2*sum(zeta(2*k)*x**(2*k-1)/Om**(2*k) for k in range(1, 60))
    assert abs(img-cot) < 1e-10 and abs(ser-cot) < 1e-10

# two Gaussian bands
w0 = [0.2, 0.5]; sg = [0.02, 0.05]; wp2 = [0.16, 0.20]; W = 1.0; h = 0.0025
A = [pi*q/(2*a) for q, a in zip(wp2, w0)]
g = lambda x, s: np.exp(-x**2/(2*s*s))/(s*np.sqrt(2*pi))
im_g = lambda w: sum(c*(g(w-a, s)-g(w+a, s)) for c, a, s in zip(A, w0, sg))
re_g = lambda w: sum(c*np.sqrt(2)/(pi*s)*(dawsn((w+a)/(s*2**.5))-dawsn((w-a)/(s*2**.5)))
                     for c, a, s in zip(A, w0, sg))
chi_t = lambda t: sum(2*c/pi*np.sin(a*t)*np.exp(-s*s*t*t/2) for c, a, s in zip(A, w0, sg))
def images(w, Om, M=2000):
    return np.sum(re_g(w+Om*np.arange(-M, M+1))) - 2*sum(wp2)/Om**2*polygamma(1, M+1)
j, v = window(im_g, W, h); wj = j*h
M1 = h*np.sum(wj*v); M3 = h*np.sum(wj**3*v)
assert abs(M1-pi*sum(wp2)) < 1e-12
assert abs(M3-pi*sum(q*(a*a+3*s*s) for q, a, s in zip(wp2, w0, sg))) < 1e-12
t1 = lambda Om, m1=M1: -pi*m1/(3*Om**2)
t2 = lambda w, Om: -pi**3*(M3+3*w*w*M1)/(45*Om**4)
print("centres (Ha):", w0, " widths (Ha):", sg, " wp_i^2 (Ha^2):", wp2)
print("A_i = %.6f %.6f Ha" % tuple(A))
print("W = %.1f Ha, h = %.4f Ha, N0 = %d, T/2 = %.2f a.u." % (W, h, len(j)-1, pi/h))
print("wp = %.4f Ha = %.3f eV" % (np.sqrt(M1/pi), eV*np.sqrt(M1/pi)))
print("M1 = %.6f Ha^2, M3 = %.6f Ha^4" % (M1, M3))
ps = (1, 2, 4, 8, 16)
for w in (0.0, 0.3):
    ex = re_g(w)
    assert abs(pv(im_g, w, lambda x: 1/x)-ex) < 1e-10
    r = {p: R(im_g, W, h, p, w) for p in ps}
    print("w = %.1f Ha (%.3f eV): closed-form eps1 = %.6f, p=1 FFT eps1 = %.6f" % (w, w*eV, 1+ex, 1+r[1]))
    print("  p Om(Ha) error     term1     term2     err-t1    err-t1-t2")
    e1 = {}; e2 = {}
    for p in ps:
        Om = 2*p*W; e = r[p]-ex
        assert abs(pv(im_g, w, lambda x: pi/Om/np.tan(pi*x/Om))-r[p]) < 1e-10
        assert abs(images(w, Om)-r[p]) < 1e-9
        ser = -2/pi*sum(zeta(2*k)*h*np.sum((wj-w)**(2*k-1)*v)/Om**(2*k) for k in range(1, 40))
        assert abs(ser-e) < 1e-10
        e1[p] = e-t1(Om); e2[p] = e1[p]-t2(w, Om)
        print(" %2d %4.0f %.3e %.3e %.3e %.2e %.2e" % (p, Om, e, t1(Om), t2(w, Om), e1[p], e2[p]))
    rich = {p: (4*r[2*p]-r[p])/3-ex for p in (1, 2, 4, 8)}
    q = ((r[8]-ex)/(r[16]-ex), e1[4]/e1[8], e2[4]/e2[8], rich[4]/rich[8])
    assert abs(q[0]/4-1) < 5e-3 and abs(q[1]/16-1) < 0.03
    assert abs(q[2]/64-1) < 0.03 and abs(q[3]/16-1) < 0.05
    print("  ratios raw 8/16, err-t1 4/8, err-t1-t2 4/8, Richardson 4/8: %.3f %.2f %.1f %.2f" % q)
    print("  Richardson error, pairs (1,2),(2,4): %.3e %.3e" % (rich[1], rich[2]))
# padding rule
tau = 1e-3; pneed = pi*np.sqrt(M1/pi)/(2*W*np.sqrt(3*tau)); pc = int(np.ceil(pneed))
ea, eb = (R(im_g, W, h, p, 0.0)-re_g(0.0) for p in (pc-1, pc))
assert abs(eb) < tau < abs(ea)
print("tau = %.0e: p >= %.2f; error p=%d %.4e, p=%d %.4e" % (tau, pneed, pc-1, ea, pc, eb))
# tabulated 1/x kernel with twofold padding against the time step at the same length
N2 = 2*(len(j)-1); lin = kk_linear(im_g, W, h)
el = np.max(abs(lin[j % N2]-re_g(wj)))
ec = np.max(abs(kk_fft(padded(im_g, W, h, 2)).real[j % N2]-re_g(wj)))
e1w = np.max(abs(kk_fft(padded(im_g, W, h, 1)).real[j % (N2//2)]-re_g(wj)))
assert el < 1e-10 and ec > abs(t1(4.0))
print("max error on window: step p=1 %.4f, step p=2 %.4f, tabulated kernel %.0e" % (e1w, ec, el))
# time aliasing on a coarse grid
hc = 0.02; T = 2*pi/hc
print("coarse h = %.2f Ha, T/2 = %.2f a.u., exp(-(sigma1 T/2)^2/2) = %.3e"
      % (hc, T/2, np.exp(-(sg[0]*T/2)**2/2)))
for w in (0.0, 0.3):
    for p in (1, 4):
        N = p*int(round(2*W/hc)); dt = T/N; n = np.arange(1, 3*N)
        ts = dt*np.sum(sign_step(N)[n % N]*chi_t(n*dt)*np.cos(w*n*dt))
        assert abs(ts-R(im_g, W, hc, p, w)) < 1e-10
    al = -2*sum(gauss(lambda t: chi_t(t)*np.cos(w*t), (l+.5)*T, (l+1)*T, 100) for l in (0, 1))
    d16, d64 = (R(im_g, W, hc, p, w)-images(w, 2*p*W) for p in (16, 64))
    # tolerance: trapezoid error O(dt^2) at the jump of the step
    assert abs(d64-al) < 1e-5 and abs(d16-al) < 1e-4 and abs(al) > 1e-3
    fine = R(im_g, W, hc/2, 16, w)-images(w, 32*W)
    assert abs(fine) < 1e-6
    print("w=%.1f Ha alias: p=16 %.5f, p=64 %.5f, integral %.5f, h halved %.1e" % (w, d16, d64, al, fine))
# truncation of a Lorentz oscillator tail, static limit
a, gam, q2 = 0.3, 0.05, 0.36
im_l = lambda w: q2*gam*w/((a*a-w*w)**2+gam**2*w*w)
exl = q2/a**2
tail = -2/pi*quad(lambda x: im_l(x)/x, W, np.inf, epsabs=1e-13)[0]
lead = -2*q2*gam/(3*pi*W**3); asym = lead*(1+3*(2*a*a-gam**2)/(5*W*W))
assert abs(asym/tail-1) < 0.02
M1l = 2*gauss(lambda x: x*im_l(x), 0, W, 200)
print("Lorentz w0=%.2f gamma=%.2f wp=%.2f Ha: chi(0) = %.4f, window M1 = %.5f Ha^2"
      % (a, gam, q2**.5, exl, M1l))
for p in (4, 16, 64):
    e = R(im_l, W, h, p, 0.0)-exl
    print("  p=%2d error %.6f, after term1 %.6f" % (p, e, e-t1(2*p*W, M1l)))
elin = kk_linear(im_l, W, h)[0]-exl
# tolerance: midpoint-rule error O(h^2) from the cut at W
assert abs(e-t1(128*W, M1l)-tail) < 1e-6 and abs(elin-tail) < 1e-6
print("  tabulated kernel error %.6f, tail integral %.6f" % (elin, tail))
print("  tail asymptote: one term %.6f, two terms %.6f" % (lead, asym))
print("no test failed")
```

Running it gives:

```
N=8 weights, offsets 1,2,3: 0.603553 0.000000 0.103553
line weights 2/(pi m), m=1,3: 0.636620 0.212207
centres (Ha): [0.2, 0.5]  widths (Ha): [0.02, 0.05]  wp_i^2 (Ha^2): [0.16, 0.2]
A_i = 1.256637 0.628319 Ha
W = 1.0 Ha, h = 0.0025 Ha, N0 = 800, T/2 = 1256.64 a.u.
wp = 0.6000 Ha = 16.327 eV
M1 = 1.130973 Ha^2, M3 = 0.182501 Ha^4
w = 0.0 Ha (0.000 eV): closed-form eps1 = 5.849518, p=1 FFT eps1 = 5.545091
  p Om(Ha) error     term1     term2     err-t1    err-t1-t2
  1    2 -3.044e-01 -2.961e-01 -7.859e-03 -8.34e-03 -4.79e-04
  2    4 -7.452e-02 -7.402e-02 -4.912e-04 -4.98e-04 -7.10e-06
  4    8 -1.854e-02 -1.851e-02 -3.070e-05 -3.08e-05 -1.10e-07
  8   16 -4.628e-03 -4.626e-03 -1.919e-06 -1.92e-06 -1.71e-09
 16   32 -1.157e-03 -1.157e-03 -1.199e-07 -1.20e-07 -2.66e-11
  ratios raw 8/16, err-t1 4/8, err-t1-t2 4/8, Richardson 4/8: 4.001 16.04 64.2 16.05
  Richardson error, pairs (1,2),(2,4): 2.115e-03 1.250e-04
w = 0.3 Ha (8.163 eV): closed-form eps1 = -1.051056, p=1 FFT eps1 = -1.371182
  p Om(Ha) error     term1     term2     err-t1    err-t1-t2
  1    2 -3.201e-01 -2.961e-01 -2.101e-02 -2.40e-02 -3.03e-03
  2    4 -7.538e-02 -7.402e-02 -1.313e-03 -1.35e-03 -4.17e-05
  4    8 -1.859e-02 -1.851e-02 -8.207e-05 -8.27e-05 -6.34e-07
  8   16 -4.632e-03 -4.626e-03 -5.129e-06 -5.14e-06 -9.84e-09
 16   32 -1.157e-03 -1.157e-03 -3.206e-07 -3.21e-07 -1.53e-10
  ratios raw 8/16, err-t1 4/8, err-t1-t2 4/8, Richardson 4/8: 4.003 16.09 64.5 16.12
  Richardson error, pairs (1,2),(2,4): 6.206e-03 3.413e-04
tau = 1e-03: p >= 17.21; error p=17 -1.0246e-03, p=18 -9.1393e-04
max error on window: step p=1 0.6075, step p=2 0.0850, tabulated kernel 2e-14
coarse h = 0.02 Ha, T/2 = 157.08 a.u., exp(-(sigma1 T/2)^2/2) = 7.192e-03
w=0.0 Ha alias: p=16 -0.05266, p=64 -0.05267, integral -0.05267, h halved -1.5e-08
w=0.3 Ha alias: p=16 -0.02963, p=64 -0.02963, integral -0.02963, h halved 4.1e-09
Lorentz w0=0.30 gamma=0.05 wp=0.60 Ha: chi(0) = 4.0000, window M1 = 1.09266 Ha^2
  p= 4 error -0.022169, after term1 -0.004290
  p=16 error -0.005386, after term1 -0.004269
  p=64 error -0.004338, after term1 -0.004269
  tabulated kernel error -0.004269, tail integral -0.004269
  tail asymptote: one term -0.003820, two terms -0.004227
no test failed
```
